**Negative differential capacitance of a cylindrical ferroelectric domain**

The program tests C_dom = −8πP²r³/(σd), where P is the polarization, r the domain radius, σ the wall energy per area and d the film thickness. The terminals see this in parallel with the dielectric capacitance C₀ = εA/d, where ε is the background permittivity and A the electrode area. The program minimizes the energy at fixed charge and asserts that its numerical derivatives reproduce the voltage and total capacitance for several values of r, σ and d. It also asserts the threshold charge below which no domain is stable, the radius at which the domain and the uniform film have equal energy, the stability limit set by a stray capacitance, and the instability of two equal domains. A Ginzburg–Landau calculation with a diffuse wall gives 0.999 of the predicted total capacitance, with one unstable radial mode at fixed voltage and none at fixed charge. For the 8 nm example domain the output shows C_dom = −2.57 fF and C_tot = −2.51 fF. It also shows that a rough pinning field of 1 MV/cm is 16 times the field due to wall tension, so hysteresis would dominate a real film with such pinning.

## Numerical verification

```python
"""
Result under test: a cylindrical reversed domain (radius r) in a ferroelectric
film between metal electrodes has the differential capacitance
    C_dom = -8 pi P^2 r^3 / (sigma d),
in parallel with the dielectric capacitance C0 = eps A / d.
P: polarization, sigma: wall energy per area, d: film thickness,
A: electrode area, eps: background permittivity,
q: electrode charge counted from the unreversed film at zero voltage.
SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron, csc_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi
nm, eV, fF = 1e-9, const.e, 1e-15
MVcm = 1e8                      # V/m in one MV/cm

# rough typical values for a hafnium zirconium oxide film
P, eps_r, sigma = 0.20, 30.0, 0.020
d, side, r0 = 10 * nm, 50 * nm, 8 * nm
A, eps = side**2, eps_r * const.epsilon_0


def dielectric_cap(thickness=d):
    return eps * A / thickness


def energy(r, q, tension=sigma, thickness=d, load=0.0):
    """Wall energy plus field energy at fixed charge (joule)."""
    cap = dielectric_cap(thickness) + load
    return (2 * pi * r * thickness * tension
            + (q - 2 * P * pi * r**2)**2 / (2 * cap))


def minimum(q, low, high, tension=sigma, thickness=d):
    res = minimize_scalar(
        lambda x: energy(x * nm, q, tension, thickness) / eV,
        bounds=(low / nm, high / nm), method="bounded",
        options={"xatol": 1e-9})
    return res.x * nm, res.fun * eV


def domain_cap(r, tension=sigma, thickness=d):
    return -8 * pi * P**2 * r**3 / (tension * thickness)


def tension_voltage(r, tension=sigma, thickness=d):
    return tension * thickness / (2 * P * r)


# --- voltage and capacitance from derivatives of the minimized energy
for r, s, t in [(r0, sigma, d), (12 * nm, sigma, d),
                (r0, 2 * sigma, d), (r0, sigma, 2 * d)]:
    q = dielectric_cap(t) * tension_voltage(r, s, t) + 2 * P * pi * r**2
    step = 0.01 * q
    lo, mid, hi = [minimum(q + k * step, 0.6 * r, 1.6 * r, s, t)
                   for k in (-1, 0, 1)]
    volt_num = (hi[1] - lo[1]) / (2 * step)
    cap_num = step**2 / (hi[1] - 2 * mid[1] + lo[1])
    cap_formula = dielectric_cap(t) + domain_cap(r, s, t)
    assert abs(mid[0] / r - 1) < 1e-5
    assert abs(volt_num / tension_voltage(r, s, t) - 1) < 1e-3
    assert abs(cap_num / cap_formula - 1) < 1e-3
    if (r, s, t) == (r0, sigma, d):
        cap_energy = cap_num

C0, Cdom, V0 = dielectric_cap(), domain_cap(r0), tension_voltage(r0)
Ctot = C0 + Cdom
q0 = C0 * V0 + 2 * P * pi * r0**2

# --- threshold of existence and threshold of lowest energy
r_c = (eps * A * sigma / (8 * pi * P**2))**(1 / 3)
q_fold = 6 * pi * P * r_c**2
grid = np.arange(0.1, 25, 0.001) * nm


def has_minimum(q):
    slope = np.diff(energy(grid, q))
    return bool(np.any((slope[:-1] < 0) & (slope[1:] > 0)))


assert has_minimum(1.001 * q_fold) and not has_minimum(0.999 * q_fold)
q_equal = brentq(lambda q: (minimum(q, 2.4 * nm, 25 * nm)[1]
                            - energy(0.0, q)) / eV,
                 1.05 * q_fold, 2 * q_fold, xtol=1e-30, rtol=1e-12)
r_equal = minimum(q_equal, 2.4 * nm, 25 * nm)[0]
assert abs(r_equal / (4**(1 / 3) * r_c) - 1) < 1e-5

# --- a capacitance across the film destabilizes the domain at |Ctot|
curvatures = []
for factor in (0.99, 1.01):
    load = factor * abs(Ctot)
    q = (C0 + load) * V0 + 2 * P * pi * r0**2
    h = 0.01 * nm
    curvatures.append(energy(r0 + h, q, load=load)
                      - 2 * energy(r0, q, load=load)
                      + energy(r0 - h, q, load=load))
assert curvatures[0] > 0 > curvatures[1]

# --- ripples of the outline at fixed area lengthen the wall
theta = np.linspace(0, 2 * pi, 4096, endpoint=False)
for m in (1, 2, 3):
    amp = 0.01
    base = np.sqrt(1 - amp**2 / 2)          # keeps the area equal to pi
    outline = base + amp * np.cos(m * theta)
    slope = -amp * m * np.sin(m * theta)
    excess = 2 * pi * np.mean(np.hypot(outline, slope)) - 2 * pi
    assert abs(excess - pi * amp**2 * (m**2 - 1) / 2) < 0.01 * amp**2

# --- two equal domains: exchange of area lowers the energy at fixed charge


def pair_energy(r1, r2, q):
    return (2 * pi * d * sigma * (r1 + r2)
            + (q - 2 * P * pi * (r1**2 + r2**2))**2 / (2 * C0))


q_pair = C0 * V0 + 4 * P * pi * r0**2
assert (pair_energy(r0 * 1.1**0.5, r0 * 0.9**0.5, q_pair)
        < pair_energy(r0, r0, q_pair))

# --- Ginzburg-Landau film, reduced units: P = 1, wall half-width = 1, d = 1
g, eps_b = 0.5, 0.5


def phase_field(front, radial, extra):
    """Solve for polarization profile and field at a fixed total charge."""
    h, n = 0.1, 400
    x, faces = (np.arange(n) + 0.5) * h, np.arange(1, n) * h
    weight = 2 * pi * x * h if radial else np.full(n, h)
    link = 2 * pi * faces / h if radial else np.full(n - 1, 1 / h)
    stiff = np.diag(np.append(link, 0) + np.append(0, link))
    stiff -= np.diag(link, 1) + np.diag(link, -1)
    area = weight.sum()
    pol, field = -np.tanh(x - front), 0.0
    charge = weight @ pol + extra
    for _ in range(40):
        hess = np.diag(weight * (3 * pol**2 - 1)) + g * stiff
        res = np.append(weight * (pol**3 - pol - field) + g * stiff @ pol,
                        weight @ pol + eps_b * area * field - charge)
        jac = np.block([[hess, -weight[:, None]],
                        [weight[None, :], np.array([[eps_b * area]])]])
        change = np.linalg.solve(jac, -res)
        pol, field = pol + change[:-1], field + change[-1]
        if np.max(np.abs(change)) < 1e-10:
            break
    assert np.max(np.abs(change)) < 1e-8
    i = int(np.argmax(pol < 0))
    radius = x[i - 1] + h * pol[i - 1] / (pol[i - 1] - pol[i])
    hess = np.diag(weight * (3 * pol**2 - 1)) + g * stiff
    return field, radius, hess, weight, area


low, mid, high = [phase_field(16.0, True, e) for e in (-20.0, 0.0, 20.0)]
gl_cap = 40.0 / (high[0] - low[0])
gl_tension = quad(lambda p: np.sqrt(2 * g * (p * p - 1)**2 / 4), -1, 1)[0]
gl_r, gl_area = mid[1], mid[4]
gl_formula = gl_area * (eps_b + 0.5) - 8 * pi * gl_r**3 / gl_tension
gl_ratio = gl_cap / gl_formula
assert abs(gl_ratio - 1) < 0.02             # finite wall width
assert abs(mid[0] / (gl_tension / (2 * gl_r)) - 1) < 0.02
root_w = np.sqrt(mid[3])
fixed_voltage = mid[2] / np.outer(root_w, root_w)
fixed_charge = fixed_voltage + np.outer(root_w, root_w) / (eps_b * gl_area)
unstable_v = int(np.sum(np.linalg.eigvalsh(fixed_voltage) < 0))
unstable_q = int(np.sum(np.linalg.eigvalsh(fixed_charge) < 0))
assert unstable_v == 1 and unstable_q == 0
planar_field = phase_field(16.0, False, 1.0)[0]
assert abs(planar_field) < 1e-6 * mid[0] + 1e-8

# --- neglected effect: pinning, as dry friction with a threshold field
E_pin = 1.0 * MVcm
E_tension = V0 / d


def growing_voltage(q):
    """Voltage when the wall is just pushed outward against friction."""
    h = 1e-4 * nm

    def net_force(r):
        drive = -(energy(r + h, q) - energy(r - h, q)) / (2 * h)
        return (drive - 4 * pi * r * d * P * E_pin) / (eV / nm)
    r = brentq(net_force, 5 * nm, 14 * nm, xtol=1e-20, rtol=1e-13)
    return (q - 2 * P * pi * r**2) / C0


q_pin = q0 + C0 * E_pin * d
dq = 0.005 * q_pin
cap_pinned = 2 * dq / (growing_voltage(q_pin + dq)
                       - growing_voltage(q_pin - dq))
assert abs(cap_pinned / Ctot - 1) < 2e-3
assert abs(growing_voltage(q_pin) / (V0 + E_pin * d) - 1) < 1e-5

# --- neglected effect: imperfect screening by the electrodes
screening = 0.01 * nm                       # rough effective length
ell, half = eps_r * screening / nm, d / nm / 2
uniform = 1 / (1 / ell + 1 / half)


def spectral(k):
    return (1 / (1 / ell + k / np.tanh(k * half)) - uniform) / k**2


excess_k = 4 / pi * (quad(spectral, 1e-4, 1, limit=200)[0]
                     + quad(spectral, 1, 50, limit=200)[0]
                     + quad(spectral, 50, np.inf, limit=200)[0])


def poisson_excess(h, length=15.0):
    """Same quantity from the potential beside a straight wall."""
    nx, ny = int(round(length / h)), int(round(half / h))
    mass_x, mass_y = np.full(nx, h), np.full(ny, h)
    mass_x[-1] = mass_y[0] = h / 2
    main_x, main_y = np.full(nx, 2 / h), np.full(ny, 2 / h)
    main_x[-1] = main_y[0] = 1 / h
    kx = diags([main_x, np.full(nx - 1, -1 / h), np.full(nx - 1, -1 / h)],
               [0, 1, -1])
    main_y[0] += 1 / ell                    # interface capacitance
    ky = diags([main_y, np.full(ny - 1, -1 / h), np.full(ny - 1, -1 / h)],
               [0, 1, -1])
    matrix = csc_matrix(kron(diags(mass_x), ky) + kron(kx, diags(mass_y)))
    first = np.zeros(ny)
    first[0] = 1.0
    phi = spsolve(matrix, np.kron(mass_x, first)).reshape(nx, ny)
    return 2 * (mass_x @ phi[:, 0] - uniform * length)


excess_fd = poisson_excess(0.05)
assert abs(excess_fd / excess_k - 1) < 0.03  # grid error at the wall foot
tension_drop = -P**2 / (eps * d) * excess_k * nm**2

# --- neglected effect: anisotropic wall energy, rectangle with 1 : 3 faces


def rectangle_wall(area):
    return minimize_scalar(lambda a: 2 * (a + 3 * area / a),
                           bounds=(0.1, 10), method="bounded",
                           options={"xatol": 1e-9}).fun


def second_difference(f, x, h=0.01):
    return (f(x + h) - 2 * f(x) + f(x - h)) / h**2


aniso_ratio = (second_difference(lambda s: 2 * np.sqrt(pi * s), 1.0)
               / second_difference(rectangle_wall, 1.0))
assert abs(aniso_ratio / (np.sqrt(pi) / (2 * np.sqrt(3))) - 1) < 1e-3

# --- neglected effect: thermal motion of the radius, and collapse barrier
T = 358.0
kT = const.k * T
stiffness = 2 * pi * sigma * d / r0 * ((r0 / r_c)**3 - 1)
spread = np.sqrt(kT / stiffness)
rr = r0 + np.linspace(-8, 8, 4001) * spread
boltz = np.exp(-(energy(rr, q0) - energy(r0, q0)) / kT)
mean = np.sum(rr * boltz) / np.sum(boltz)
rms = np.sqrt(np.sum((rr - mean)**2 * boltz) / np.sum(boltz))
assert abs(rms / spread - 1) < 0.01
barrier = np.max(energy(grid[grid < r0], q0)) - energy(r0, q0)

# --- neglected effects: leakage and breakdown
leak = 1e-6 * 1e4                           # A/m^2, rough, near 1 MV/cm
leak_time = 2 * P * pi * r0**2 / (leak * A)
E_break = 4.0 * MVcm                        # rough
E_before = q0 / (eps * A)
E_before_pin = q_pin / (eps * A)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough, hafnium zirconium oxide regime)")
show("polarization P", P * 100, "uC/cm2")
show("relative permittivity", eps_r)
show("wall energy sigma", sigma * 1e3, "mJ/m2")
show("film thickness d", d / nm, "nm")
show("electrode side", side / nm, "nm")
show("domain radius r", r0 / nm, "nm")
print("RESULTS")
show("voltage from wall tension", V0 * 1e3, "mV")
show("field from wall tension", E_tension / MVcm, "MV/cm")
show("reversal charge 2P pi r^2", 2 * P * pi * r0**2 / fF, "fC")
show("total charge q", q0 / fF, "fC")
show("dielectric capacitance C0", C0 / fF, "fF")
show("domain capacitance C_dom", Cdom / fF, "fF")
show("total capacitance C_tot", Ctot / fF, "fF")
show("C_tot from minimized energy", cap_energy / fF, "fF")
show("threshold radius r_c", r_c / nm, "nm")
show("threshold charge", q_fold / fF, "fC")
show("radius of equal energy", r_equal / nm, "nm")
print("DIFFUSE-WALL TEST (reduced units)")
show("radius / wall half-width", gl_r)
show("capacitance, computed / formula", gl_ratio, "", 5)
show("field, cylinder", mid[0])
show("field, straight wall (absolute)", abs(planar_field), "", 2)
print("unstable radial modes, fixed voltage:", unstable_v)
print("unstable radial modes, fixed charge:", unstable_q)
print("NEGLECTED EFFECTS")
show("pinning field (rough input)", E_pin / MVcm, "MV/cm")
show("pinning field / tension field", E_pin / E_tension, "", 3)
show("voltage while growing, pinned", growing_voltage(q_pin), "V")
show("growth slope dq/dV, pinned", cap_pinned / fF, "fF")
show("screening length (rough input)", screening / nm, "nm")
show("tension lost to screening", tension_drop * 1e3, "mJ/m2", 3)
show("fraction of sigma lost", tension_drop / sigma, "", 3)
show("Poisson grid / spectral result", excess_fd / excess_k)
show("C_dom ratio, 1:3 rectangle / circle", aniso_ratio, "", 3)
show("temperature", T, "K")
show("thermal rms radius change", rms / nm, "nm", 2)
show("collapse barrier", barrier / eV, "eV", 3)
show("leakage (rough input)", leak / 1e4, "A/cm2")
show("reversal charge / leakage current", leak_time, "s", 2)
show("field before reversal, no pinning", E_before / MVcm, "MV/cm", 3)
show("field before reversal, pinned", E_before_pin / MVcm, "MV/cm", 3)
show("breakdown field (rough input)", E_break / MVcm, "MV/cm")
print("verified")
```

It prints:

```
INPUTS (rough, hafnium zirconium oxide regime)
polarization P: 20 uC/cm2
relative permittivity: 30
wall energy sigma: 20 mJ/m2
film thickness d: 10 nm
electrode side: 50 nm
domain radius r: 8 nm
RESULTS
voltage from wall tension: 62.5 mV
field from wall tension: 0.0625 MV/cm
reversal charge 2P pi r^2: 0.08042 fC
total charge q: 0.08458 fC
dielectric capacitance C0: 0.06641 fF
domain capacitance C_dom: -2.574 fF
total capacitance C_tot: -2.507 fF
C_tot from minimized energy: -2.507 fF
threshold radius r_c: 2.364 nm
threshold charge: 0.02107 fC
radius of equal energy: 3.753 nm
DIFFUSE-WALL TEST (reduced units)
radius / wall half-width: 15.46
capacitance, computed / formula: 0.99883
field, cylinder: 0.02156
field, straight wall (absolute): 1.1e-15
unstable radial modes, fixed voltage: 1
unstable radial modes, fixed charge: 0
NEGLECTED EFFECTS
pinning field (rough input): 1 MV/cm
pinning field / tension field: 16
voltage while growing, pinned: 1.063 V
growth slope dq/dV, pinned: -2.507 fF
screening length (rough input): 0.01 nm
tension lost to screening: 3.98 mJ/m2
fraction of sigma lost: 0.199
Poisson grid / spectral result: 1.008
C_dom ratio, 1:3 rectangle / circle: 0.512
temperature: 358 K
thermal rms radius change: 0.029 nm
collapse barrier: 274 eV
leakage (rough input): 1e-06 A/cm2
reversal charge / leakage current: 3.2 s
field before reversal, no pinning: 1.27 MV/cm
field before reversal, pinned: 2.27 MV/cm
breakdown field (rough input): 4 MV/cm
verified
```
